# Why Arsenic Dimers on Si(001) Stay Level While Silicon Dimers Buckle

**Q.** On clean Si(001) my dimers are tilted, one atom up and one down. After an arsenic exposure the surface is covered with As dimers, and these are level. Both are pairs of atoms on the same substrate. Where should I look for the difference?

**A.** Count the electrons that the bonds do not use. A dimer atom has three bonds, two to the layer below and one to its partner. It supplies one electron to each. Silicon has four valence electrons and arsenic has five, which leaves

$$
\text{Si: }4-3=1,\qquad \text{As: }5-3=2 .
$$

These electrons occupy the fourth orbital of the atom, the dangling orbital, which points out of the surface. A Si dimer has two electrons for two dangling orbitals, which can hold four. An As dimer has four electrons, so both orbitals are full: each As atom carries a lone pair.

**Q.** Why should the filling of those orbitals care about a tilt?

**A.** Because the energy of a dangling orbital depends on the height of its atom. Take an atom with three equal bonds of length $d$, each at an angle $\alpha$ to the inward axis. Let each bond hybrid have s fraction $\sigma$, the rest being p character along the bond. If $\theta$ is the angle between two bonds, orthogonality of their hybrids requires

$$
\sigma+(1-\sigma)\cos\theta=0
\quad\Rightarrow\quad
\sigma=\frac{-\cos\theta}{1-\cos\theta}.
$$

The four hybrids share one s orbital, so the dangling one has s fraction

$$
s=1-3\sigma=\frac{1+2\cos\theta}{1-\cos\theta}.
$$

The bonds are spaced by 120° around the axis, hence $\cos\theta=\cos^2\alpha-\tfrac12\sin^2\alpha$. The numerator becomes $3\cos^2\alpha$ and the denominator $\tfrac32\sin^2\alpha$, so

$$
s=2\cot^2\alpha=\frac{2z^2}{d^2-z^2},
$$

where $z=d\cos\alpha$ is the height above the three neighbours. A flat atom has $s=0$, a pure p orbital. A tetrahedral one has $z=d/3$ and $s=1/4$. Since an s electron is bound more strongly than a p electron, the level $\varepsilon=\varepsilon_p-(\varepsilon_p-\varepsilon_s)s$ falls when the atom rises.

**Q.** Is that shift large enough to matter?

**A.** Differentiate at fixed bond length:

$$
\frac{ds}{dz}=\frac{4zd^2}{(d^2-z^2)^2}
\;\longrightarrow\;\frac{27}{16d}\quad\text{at } z=d/3 .
$$

For $d=0.235$ nm this is 7.18 per nm. With a rough s–p separation of 7 eV, the level moves by about 50 eV per nm. If one atom rises by $h/2$ and its partner sinks by $h/2$, and each $z$ is taken to change by just that amount, the levels separate by $gh$, with $g\approx50$ eV/nm. A real dimer atom does not have three equivalent neighbours, and ideal hybrids can overstate the shift. For SiH₃, half the energy difference between anion and cation falls by 4 to 5 eV per unit of $z/d$ (Hartree–Fock and MP2, aug-cc-pVDZ basis), against $7\times27/16=11.8$ eV here, which would scale to $g\approx20$ eV/nm. Both figures hold the three neighbours fixed, although the partner is one of them and moves the other way. With rigid back bonds to a second layer held at bulk positions and a dimer bond of 0.23 nm, a small tilt changes the bond angles faster: ideal hybrids then give $g\approx80$ eV/nm, and the SiH₃ slope for the same change of angles gives about 30 eV/nm. I shall use 36 eV/nm. This is a chosen value: with the other parameters and the repulsion used below, the tilted dimer is the lowest state only for $g$ above 32 eV/nm. A height difference of some hundredths of a nanometre then separates the levels by one or two electronvolts.

**Q.** So a silicon dimer tilts and puts both electrons on the raised atom. What stops it?

**A.** Three things: the elastic cost, the bond between the dangling orbitals, and the electrons' repulsion. Leave repulsion aside at first. Measure energies from the mean dangling level, take the orbitals as orthogonal, and let $-t$, with $t>0$, be the hopping between them. The one-electron Hamiltonian in the order raised, lowered is

$$
\begin{pmatrix}-gh/2&-t\\-t&gh/2\end{pmatrix},
\qquad
E_\pm=\pm R,\quad R=\sqrt{t^2+\frac{g^2h^2}{4}} .
$$

Two electrons of opposite spin fill $E_-$. Let $K$ be the stiffness against tilting without the response of the dangling electrons. Then

$$
E_2(h)=-2R+\tfrac12Kh^2 .
$$

Since $dR/dh=g^2h/(4R)$,

$$
\frac{dE_2}{dh}=h\left(K-\frac{g^2}{2R}\right).
$$

One stationary point is $h=0$. The other has $R=W$, where $W=g^2/(2K)$. As $R$ cannot be smaller than $t$, a tilted solution requires $W>t$. Its height follows from $g^2h^2/4=W^2-t^2$, and its elastic energy is

$$
\tfrac12Kh^2=\frac{2K}{g^2}(W^2-t^2)=\frac{W^2-t^2}{W}.
$$

The energy gained relative to the level dimer is therefore

$$
-2t+2W-\frac{W^2-t^2}{W}=\frac{(W-t)^2}{W}.
$$

A soft dimer with a steep level shift buckles. A strong bond between the dangling orbitals keeps it level.

**Q.** What does this give in numbers?

**A.** Take round parameters: $t=0.4$ eV, $g=36$ eV/nm and $K=500$ eV/nm². Then $W=36^2/1000=1.296$ eV, which exceeds $t$. The height difference is 0.069 nm and the gain is $0.896^2/1.296=0.62$ eV. That gain is too generous, because two electrons on one atom repel each other.

**Q.** Then put the repulsion in. Does the dimer still buckle?

**A.** Let $U$ be the energy of placing both electrons on one atom, in excess of their repulsion when they sit on different atoms. For two electrons in a spin singlet there are three states: $|c\rangle$ with one electron on each atom, and two states with both electrons on the raised or on the lowered atom. Their energies are $0$, $U-gh$ and $U+gh$. Either electron can hop, and the two contributions add in the normalized singlet, so $|c\rangle$ couples to each doubly occupied state by $-\sqrt2\,t$.

At $h=0$, $|c\rangle$ couples only to the even combination of the doubly occupied states, with strength $-2t$. The lower root of $E(E-U)=4t^2$ is

$$
E_0=\frac{U-S}{2},\qquad S=\sqrt{U^2+16t^2}.
$$

The weight of double occupation is the derivative of this energy with respect to $U$:

$$
w=\frac{dE_0}{dU}=\frac12\left(1-\frac US\right)=\frac{S-U}{2S}.
$$

A small tilt couples the even combination to the odd one with strength $-gh$. The odd one has energy $U$, which lies $U-E_0=(S+U)/2$ above the ground state. Second-order perturbation theory gives

$$
\Delta E=-\frac{w\,g^2h^2}{U-E_0}
=-\frac{g^2(S-U)}{S(S+U)}h^2 .
$$

Comparing this with $Kh^2/2$, the level dimer is unstable if

$$
K<K_c=\frac{2g^2(S-U)}{S(S+U)} .
$$

At $U=0$, $S=4t$ and $K_c=g^2/(2t)$, which is the earlier condition $W>t$. For large $U$ the electrons stay one on each atom and $K_c$ tends to zero. The spin triplet has energy zero at every tilt and lies above the singlet, so it does not enter.

**Q.** And for your parameters?

**A.** With $U=0.8$ eV, $S=\sqrt{0.64+2.56}=1.789$ eV. The critical stiffness drops from 1620 to 553 eV/nm². Our 500 eV/nm² is still below it, so the level dimer is unstable.

The depth of the tilted minimum can be bounded by hand. Drop the state with both electrons on the lowered atom. The remaining two-state problem is a restricted trial space, so its lowest energy cannot lie below the true one:

$$
E_{\rm trial}=\tfrac12Kh^2-\tfrac12\left[(gh-U)+\sqrt{(gh-U)^2+8t^2}\right].
$$

At $h=g/K=0.072$ nm this is $1.296-1.956=-0.660$ eV. The level dimer has $E_0=-0.494$ eV, so the gain is at least 0.16 eV. Numerical diagonalization with all states, minimized over $h$, gives 0.18 eV at $h=0.064$ nm.

At that height the occupations of the raised and lowered orbitals differ by 1.78 electrons. This agrees with the force balance. The derivative of the Hamiltonian with respect to $h$ gives, at a minimum,

$$
Kh=\frac g2(n_{\rm up}-n_{\rm down}),
$$

or $h=36\times1.78/1000=0.064$ nm. The elastic cost is 1.03 eV and the electrons repay 1.21 eV. Buckling is a small difference between two large numbers.

**Q.** Now replace silicon by arsenic. Why can the raised As atom not take charge from its partner in the same way?

**A.** It has no room. Each orbital holds one electron of each spin, and all four places are taken. In terms of the levels, both $E_-$ and $E_+$ are doubly filled:

$$
2E_-+2E_+=-2R+2R=0 .
$$

What the lower pair gains, the upper pair loses, whatever $t$, $g$ and $h$ are. Repulsion does not alter this. Four electrons in two orbitals have one arrangement, with occupations 2 and 2. Its level energy is $2(-gh/2)+2(gh/2)=0$, every hop is blocked by the Pauli principle, and the repulsion is the constant $2U$. Hence

$$
E_4(h)=2U+\tfrac12Kh^2 .
$$

The minimum is at $h=0$. With the same $K$, tilting this pair to the silicon height of 0.064 nm costs the full 1.03 eV, with nothing in return.

**Q.** But arsenic is also a different element, with a different size and bond strength. How do you know that the filling is responsible?

**A.** In the model, change the filling and nothing else. Remove one electron from the full pair, keeping $g$, $t$, $U$ and $K$. Now $E_-$ holds two electrons and $E_+$ one, which sum to $-R$. One atom is doubly occupied in every arrangement, so the repulsion is the constant $U$:

$$
E_3(h)=U-R+\tfrac12Kh^2 .
$$

The tilted stationary point has $R=W_3=g^2/(4K)$, half the earlier value because the electron in $E_+$ loses what one of the two in $E_-$ gains. The elastic energy is now $(2K/g^2)(W_3^2-t^2)=(W_3^2-t^2)/(2W_3)$, so the gain is

$$
-t+W_3-\frac{W_3^2-t^2}{2W_3}=\frac{(W_3-t)^2}{2W_3}.
$$

Here $W_3=0.648$ eV exceeds $t$, and the dimer buckles by 0.028 nm with a gain of 0.05 eV. One hole is enough to make a tilt profitable for these parameters. In this two-orbital model the full pair is level for any positive $K$, whereas three electrons stay level only if $K>g^2/(4t)=810$ eV/nm².

**Q.** You let the levels move linearly with height. Your own formula for $s$ is curved. Could two full lone pairs gain from the curvature?

**A.** They could, and this is the weakest point of the simple argument. The function $s(z)$ curves upward, so raising one atom and lowering the other increases the total s character of the lone pairs. The bonds lose the same amount. A lone pair holds two electrons, while an atom's own share of its bonds is one electron per bond, so the s count per As atom is $2s+(1-s)=1+s$. A net gain remains. At the tetrahedral height $s''=243/(32d^2)$, or about 138 per nm². The energy change for the two atoms is

$$
-(\varepsilon_p-\varepsilon_s)\,s''\,\frac{h^2}{4},
$$

which lowers the stiffness by $7\times138/2\approx480$ eV/nm² with silicon's values. Arsenic's s–p separation is larger, about 8.9 eV for the free atom in the nonrelativistic local density approximation, and with $d=0.244$ nm the reduction is about 570 eV/nm², more than our $K$. This estimate therefore cannot show that an As dimer held at the tetrahedral height would stay level.

A more general argument does not need the numbers. If no charge moves between the atoms and their direct interaction changes neither with tilt nor with their common height, the energy is a sum $F(z_1)+F(z_2)$, with all curvature included in $F$. Let the level dimer have found its best common height, so that $F'=0$ and $F''>0$. Then

$$
F\!\left(z+\tfrac h2\right)+F\!\left(z-\tfrac h2\right)
\approx 2F(z)+\tfrac14F''h^2 ,
$$

which rises with $h$. For such a sum, stability against moving both atoms together implies stability against a small tilt. A surface dimer meets the premise only in part: with rigid back bonds, moving both atoms together changes the length of the dimer bond, while a small tilt does not, so the dimer bond can hold the common height stable even if $F''<0$. What the argument needs is $F''>0$ for each atom by itself, and that is assumed here. For arsenic, $K$ should be read as $F''/2$ at arsenic's own height. Silicon escapes this argument because its energy is not such a sum: the transfer term depends on the difference of the two heights.

**Q.** Are there no other empty orbitals that a full pair could use?

**A.** One is the antibonding orbital $\sigma^*$ of the dimer bond; the antibonding orbitals of the back bonds are others, and I leave them out. The level dimer has a mirror plane between its atoms. In the model, with $t>0$, the lower dangling combination $\pi$ is even under this mirror (in a real dimer it also mixes with the even $\sigma$ bond, which can shift it and change the order of the levels). The upper one, $\pi^*$, is odd, and so are $\sigma^*$ and the tilt. The tilt can therefore mix filled $\pi$ with empty $\sigma^*$. Assume the same coupling, $gh/2$, and a distance $D$ between the two levels. Two electrons gain

$$
-2\,\frac{(gh/2)^2}{D}=-\frac{g^2h^2}{2D},
$$

so the stiffness becomes $K-g^2/D$. For an assumed $D=6$ eV the reduction is $1296/6=216$ eV/nm². With $K=500$ eV/nm² and the curvature term left out, the pair is softer but stable; both reductions taken together would exceed that $K$. A low $\sigma^*$ level with $D<g^2/K=2.6$ eV would reverse the conclusion in this model.

**Q.** Can any of this be seen in a calculation on real atoms?

**A.** Partly. Take the molecules H₂Si–SiH₂ and H₂As–AsH₂, with hydrogen in place of the substrate, and fold all four H atoms to the same side. The fold angle lies between the X–X axis, taken outward, and the bisector of the H–X–H angle. Increase it by 20° at one end and decrease it by 20° at the other, keeping bond lengths and H–X–H angles fixed. One atom becomes more pyramidal, like the raised atom, and the other flatter.

I used restricted Hartree–Fock theory in the def2-SVP basis with density fitting, with Si–Si 0.225 nm, Si–H 0.148 nm, H–Si–H 109.4°, As–As 0.245 nm, As–H 0.152 nm and H–As–H 92°. The values below belong to this one small basis; their convergence with the basis is not shown. Silicon started at the tetrahedral fold of 54.7°. Arsenic started at 79.7°, the minimum of a parabola fitted to four symmetric geometries. The distortion lowers the silicon energy by 0.28 eV and raises the arsenic energy by 0.55 eV (0.47 eV when MP2 correlation is added). By Mulliken's division of charge, the pyramidal end of the silicon molecule becomes negative by 0.17 electron charges (0.23 by Löwdin's division). In the arsenic molecule that end becomes slightly positive, by 0.05. Started at silicon's fold angle, arsenic still resists, with a rise of 0.42 eV at its own H–As–H angle and 0.33 eV when that angle is also opened to 109.4°, so the curvature term that worried us does not tip the balance in this molecule.

**Q.** That looks like a confirmation of both halves.

**A.** Of the arsenic half, at this level of theory. The silicon half is not secure: it changes sign when the two dangling electrons alone are correlated. A CASSCF calculation, which optimizes all arrangements of two electrons in two orbitals, gives a rise of 0.11 eV for the same distortion.

The model shows why the methods can disagree. Restricted Hartree–Fock puts both electrons of the level dimer in one shared orbital, which places them on the same atom half of the time. Its energy is $-2t+U/2=-0.40$ eV, against the correct $-0.49$ eV. The level dimer is penalized, and tilting looks too attractive. CASSCF removes that penalty but leaves out most of the correlation with the other electrons, which can lower the cost of moving charge. Methods that include it bring the change back to near zero: in the same basis the distortion lowers the energy by 0.01 eV in NEVPT2 and by 0.03 eV in CCSD(T), much less than the spread between the methods. This molecule therefore does not decide whether a silicon dimer buckles. It does show that silicon's answer depends on repulsion and correlation.

**Q.** How far can I trust the model for my surface?

**A.** The parameters were chosen for the regime of clean Si(001), where the height difference is roughly 0.07 nm and the gain is of order 0.1 eV per dimer. The agreement in size is thus no prediction. The outcome is sensitive to the inputs. The level dimer becomes locally stable at $U=0.87$ eV, only 9% above our value. Since $K_c$ is proportional to $g^2$, lowering $g$ by 5% would have the same effect. Buckling does not end where the level dimer becomes locally stable: at $U=0.87$ eV, with the other parameters unchanged, the trial energy above still gives a gain of at least 0.11 eV. The condition $K<K_c$ is sufficient for buckling. It is also necessary for weak repulsion, but not once $U$ exceeds about $t$, as it does here.

The model also omits the neighbouring dimers, which matter for silicon. Put charges of $\pm0.89\,e$ on the two atoms, with a horizontal separation of 0.23 nm, a spacing of 0.384 nm between dimers, and a dielectric constant of 6.35, the mean of vacuum and bulk silicon. Two dimers tilted the same way then repel by about 0.14 eV. Tilted opposite ways, they attract by about 0.12 eV, so this term favours alternating tilts along the row. Its size is an upper figure: 0.89 is half the difference in orbital occupation in the model, not a net atomic charge, and the energy scales as the square of the charge. With the 0.17 found in the molecule it would be only 0.005 eV. Strain passed through the substrate also couples real dimers and is not included here.

**Q.** At room temperature my microscope often shows silicon dimers as level too. Does that contradict the picture?

**A.** No. A dimer that flips quickly between its two tilts looks level on average. In the model the barrier for an isolated dimer, through the level position, is 0.18 eV, and $k_BT=0.026$ eV at 300 K. With a rough attempt rate of $10^{13}$ per second, the time between flips is

$$
10^{-13}\,\text{s}\times e^{0.181/0.0259}\approx10^{-10}\,\text{s},
$$

far shorter than the time a scanning microscope spends on one atom. Neighbours can change this greatly. In the point-charge estimate above, a dimer between two fixed, oppositely tilted neighbours has a barrier of 0.52 eV with charges of $\pm0.89\,e$ and 0.19 eV with $\pm0.17\,e$. As an example between these, another 0.14 eV in the barrier lengthens the time more than two hundredfold.

The full pair is level in a different sense. It has one minimum, and heat makes it vibrate about that minimum. Equipartition gives a root-mean-square height difference of $\sqrt{k_BT/K}=0.007$ nm for $K=500$ eV/nm², about a ninth of the silicon tilt (0.010 nm, about a seventh, if $K$ is softened by the 216 eV/nm² found above). Cooling separates the two cases. The thermal flipping of silicon dimers slows (in the model to one flip per millisecond near 90 K for an isolated dimer, or near 160 K with the extra 0.14 eV; any influence of the tip is not included) until the tilt can be seen, while in this picture the arsenic dimers have no tilt to reveal.
